# Why some L1_0 antiphase boundaries cost no nearest-neighbour energy: verification in Python

```python
"""
Result under test: in an L1_0 alloy on a rigid cubic fcc lattice with equal
nearest-neighbour (NN) pair interactions only, an atomically flat antiphase
boundary (APB) costs, as a mean over the two APBs of a period,
  gamma(hkl) = (4|W1|/a^2) [max(h,l)+max(k,l)-max(h,k)] / sqrt(h^2+k^2+l^2)
(absolute values of h, k, l), which is zero only for (100) and (010).
Symbols: a = cubic lattice constant, c = tetragonal axis (along z),
W = V_AB - (V_AA + V_BB)/2 for a bond, W1 < 0 for NN bonds (ordering),
occupation +1 = A (Mn), -1 = B (Ni), 0 = no lattice site.
Site coordinates are integers in units of a/2 whose sum is even.
Energies are summed bond by bond in periodic crystals holding two APBs per period.
"""
import itertools
import math
import numpy as np
from scipy.constants import e as charge, k as boltzmann

# Example inputs: rough lattice sizes of L1_0 NiMn, round model interactions
a, c = 0.37, 0.35                      # nm
W1, W2, W3, W4 = -0.100, 0.005, 0.001, 0.0005   # eV
V_AA, V_BB = 0.030, -0.050             # eV, unequal on purpose
decay_power = 6                        # assumed W1 ~ r^-6, for sizing only
T_anneal, T_order = 550.0, 1000.0      # K, rough
to_mJ_m2 = charge * 1e18 * 1e3         # eV/nm^2 -> mJ/m^2

N, P = 24, 12                          # box edge and APB spacing index
I, J, K = np.indices((N, N, N))
site = (I + J + K) % 2 == 0
perfect = site * (-1) ** K


def half_shell(length_squared):
    """One of each +-d pair of fcc vectors with the given squared length."""
    vectors = itertools.product(range(-2, 3), repeat=3)
    return [d for d in vectors if sum(x * x for x in d) == length_squared
            and sum(d) % 2 == 0 and d > (0, 0, 0)]


shells = [half_shell(q) for q in (2, 4, 6, 8)]
assert [len(s) for s in shells] == [6, 3, 12, 6]
NN = shells[0]


def neighbour(field, d):
    return np.roll(field, tuple(-x for x in d), axis=(0, 1, 2))


def counts(left, right):
    """Numbers of AA, BB and AB bonds."""
    return np.array([np.sum((left == 1) & (right == 1)),
                     np.sum((left == -1) & (right == -1)),
                     np.sum(left * right == -1)])


def energy(occ, bonds):
    """Total pair energy in eV; bonds is a list of (vector, W)."""
    total = 0.0
    for d, w in bonds:
        n_aa, n_bb, n_ab = counts(occ, neighbour(occ, d))
        total += V_AA * n_aa + V_BB * n_bb + (w + (V_AA + V_BB) / 2) * n_ab
    return total


def apb_crystal(plane):
    h, k, l = plane
    phase = (h * I + k * J + l * K) % N
    return perfect * np.where(phase < P, 1, -1)


nn_bonds = [(d, W1) for d in NN]
E_perfect = energy(perfect, nn_bonds)


def gamma_counted(plane, bonds):
    occ = apb_crystal(plane)
    assert occ.sum() == 0              # composition is kept
    norm = math.sqrt(sum(x * x for x in plane))
    area = N**3 * (a / 2) ** 2 * norm / P
    return (energy(occ, bonds) - energy(perfect, bonds)) / area


def gamma_formula(plane):
    h, k, l = map(abs, plane)
    bracket = max(h, l) + max(k, l) - max(h, k)
    return 4 * abs(W1) / a**2 * bracket / math.sqrt(h*h + k*k + l*l)


# The in-plane shift a[011]/2 makes the (100) boundary; a[110]/2 does nothing
shifted = perfect.copy()
shifted[P:] = np.roll(perfect, (0, 1, 1), axis=(0, 1, 2))[P:]
apb100 = apb_crystal((1, 0, 0))
assert np.array_equal(shifted, apb100)
assert np.array_equal(np.roll(perfect, (1, 1, 0), axis=(0, 1, 2)), perfect)

# Bonds crossing one (100) boundary, by species, before and after the shift
crossing = [d for d in NN if d[0] == 1]
before = sum(counts(perfect[P-1], neighbour(perfect, d)[P-1]) for d in crossing)
after = sum(counts(apb100[P-1], neighbour(apb100, d)[P-1]) for d in crossing)
sites_in_plane = int(site[P-1].sum())
assert np.array_equal(before, after)
# The individual bonds do change: every crossing bond switches its kind
for d in crossing:
    old = perfect[P-1] * neighbour(perfect, d)[P-1]
    new = apb100[P-1] * neighbour(apb100, d)[P-1]
    assert np.array_equal(new, -old)

# All coprime planes with indices up to 3: formula against bond counting
planes = [p for p in itertools.product(range(4), repeat=3) if math.gcd(*p) == 1]
zero_planes = []
for p in planes:
    g = gamma_counted(p, nn_bonds)
    assert abs(g - gamma_formula(p)) < 1e-8, p
    if abs(g) < 1e-8:
        zero_planes.append(p)
assert sorted(zero_planes) == [(0, 1, 0), (1, 0, 0)]
# Planes with a negative index obey the same formula
for p in [(1, -1, 1), (2, 1, -1), (-1, 3, 2)]:
    assert abs(gamma_counted(p, nn_bonds) - gamma_formula(p)) < 1e-8

# Every (100) plane can be reversed independently at no NN cost
rng = np.random.default_rng(7)
for trial in range(20):
    signs = rng.choice([-1, 1], size=N)
    stacked = perfect * signs[:, None, None]
    assert abs(energy(stacked, nn_bonds) - E_perfect) < 1e-8
alternate = perfect * (-1) ** I
assert np.array_equal(alternate, site * (-1) ** J)   # L1_0 with c along y


# Tetrahedra: two A and two B everywhere for (100), not for (001)
def unbalanced_tetrahedra(occ):
    bad = 0
    for sign in (1, -1):
        total = occ.copy()
        for d in [(1, 1, 0), (1, 0, 1), (0, 1, 1)]:
            total = total + neighbour(occ, tuple(sign * x for x in d))
        bad += int(np.sum((total != 0) & site))
    return bad


most_unlike = max(sum(x != y for x, y in itertools.combinations(s, 2))
                  for s in itertools.product((-1, 1), repeat=4))
assert most_unlike == 4
bad100 = unbalanced_tetrahedra(apb100)
bad001 = unbalanced_tetrahedra(apb_crystal((0, 0, 1)))
assert unbalanced_tetrahedra(perfect) == 0 and bad100 == 0 and bad001 > 0

# Farther shells lift the degeneracy
all_bonds = [(d, w) for s, w in zip(shells, (W1, W2, W3, W4)) for d in s]
gamma_far = gamma_counted((1, 0, 0), all_bonds)
assert abs(gamma_far - 4 / a**2 * (W2 - 4 * W3 + 4 * W4)) < 1e-8
for index, weight in ((1, 1), (2, -4), (3, 4)):      # each shell on its own
    only = [(d, 0.01) for d in shells[index]]
    assert abs(gamma_counted((1, 0, 0), only) - 0.04 * weight / a**2) < 1e-8

# Tetragonal distortion makes the two kinds of NN bond unequal
r_in, r_out = a / math.sqrt(2), math.sqrt(a**2 + c**2) / 2
W_in = W1
W_out = W1 * (r_in / r_out) ** decay_power
tet_bonds = [(d, W_in if d[2] == 0 else W_out) for d in NN]
tet_area = 2 * (N * a / 2) * (N * c / 2)
gamma_tet = (energy(apb100, tet_bonds) - energy(perfect, tet_bonds)) / tet_area
assert abs(gamma_tet - 4 * (W_in - W_out) / (a * c)) < 1e-8


# Antisites: exchange two distant atoms, in the bulk and beside the boundary
def antisite_cost(occ, first, second):
    assert occ[first] * occ[second] == -1
    changed = occ.copy()
    changed[first], changed[second] = occ[second], occ[first]
    return (energy(changed, nn_bonds) - energy(occ, nn_bonds)) / 2


cost_bulk = antisite_cost(apb100, (6, 0, 0), (6, 13, 1))
cost_wall = antisite_cost(apb100, (P, 0, 0), (P, 13, 1))
assert abs(cost_bulk - 4 * abs(W1)) < 1e-8
assert abs(cost_wall - cost_bulk) < 1e-8
kT = boltzmann * T_anneal / charge
antisite_fraction = math.exp(-cost_bulk / kT)


# Magnetism: can all NN Mn-Mn pairs stay antiparallel across the boundary?
def mn_pairs(occ):
    moment = (occ == 1) * (-1) ** I
    products = [moment * neighbour(moment, d) for d in NN]
    return (sum(int(np.sum(x == -1)) for x in products),
            sum(int(np.sum(x == 1)) for x in products))


mn_perfect, mn_apb = mn_pairs(perfect), mn_pairs(apb100)
assert mn_perfect == mn_apb and mn_apb[1] == 0


def conservative(plane):
    """True if some antiphase shift lies in the plane."""
    return any(sum(p) % 2 == 0 and p[2] % 2 == 1
               and sum(x * y for x, y in zip(p, plane)) == 0
               for p in itertools.product(range(-3, 4), repeat=3))


print(f"lattice constant a = {a:.2f} nm, tetragonal axis c = {c:.2f} nm")
print(f"NN interaction W1 = {W1*1e3:.0f} meV")
print(f"k_B times {T_order:.0f} K = {boltzmann*T_order/charge*1e3:.1f} meV")
print(f"atoms in test crystal = {int(site.sum())}")
print(f"atoms in one (100) plane of the crystal = {sites_in_plane}")
print("bonds across (100), AA BB AB, before shift =", *map(int, before))
print("bonds across (100), AA BB AB, after shift  =", *map(int, after))
print(f"unlike bonds across per atom, before = {before[2]/sites_in_plane:.1f}")
print(f"unlike bonds across per atom, after = {after[2]/sites_in_plane:.1f}")
print(f"areal density of (100) sites = {2/a**2:.2f} per nm^2")
lost = sum(np.sum((perfect[P-1] * neighbour(perfect, d)[P-1] == -1)
                  & (apb100[P-1] * neighbour(apb100, d)[P-1] == 1))
           for d in crossing) / sites_in_plane
gained = sum(np.sum((perfect[P-1] * neighbour(perfect, d)[P-1] == 1)
                    & (apb100[P-1] * neighbour(apb100, d)[P-1] == -1))
             for d in crossing) / sites_in_plane
print(f"cost of unlike bonds lost = {-W1*lost*2/a**2:.3f} eV/nm^2")
print(f"gain from unlike bonds made = {W1*gained*2/a**2:.3f} eV/nm^2")
for p in [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, 1, 0), (1, 0, 1), (1, 1, 1)]:
    g = abs(gamma_counted(p, nn_bonds))
    kind = "shift in plane" if conservative(p) else "shift not in plane"
    print(f"NN APB energy {p} = {g:.3f} eV/nm^2, {kind}")
g111 = gamma_counted((1, 1, 1), nn_bonds)
print(f"NN APB energy (111) converted = {g111*to_mJ_m2:.0f} mJ/m^2")
print(f"planes scanned = {len(planes)}, with zero energy = {len(zero_planes)}")
print(f"unbalanced tetrahedra: (100) APBs {bad100}, (001) APBs {bad001}")
print(f"W2, W3, W4 = {W2*1e3:.1f}, {W3*1e3:.1f}, {W4*1e3:.1f} meV")
print(f"(100) APB energy from shells 2-4 = {gamma_far:.3f} eV/nm^2")
print(f"the same converted = {gamma_far*to_mJ_m2:.0f} mJ/m^2")
print(f"NN distance in c layer = {r_in:.4f} nm, between layers = {r_out:.4f} nm")
print(f"assumed decay power of W1 with distance = {decay_power}")
print(f"W_in = {W_in*1e3:.1f} meV, W_out = {W_out*1e3:.1f} meV")
print(f"(100) APB energy from tetragonality = {gamma_tet:.3f} eV/nm^2")
print(f"the same converted = {gamma_tet*to_mJ_m2:.0f} mJ/m^2")
print(f"ratio of tetragonal (100) to cubic NN (111) energy = {gamma_tet/g111:.2f}")
print(f"cubic NN antisite cost in bulk = {cost_bulk:.3f} eV, at APB = {cost_wall:.3f} eV")
print(f"thermal energy at {T_anneal:.0f} K = {kT*1e3:.1f} meV")
print(f"antisite fraction at {T_anneal:.0f} K = {antisite_fraction:.1e}")
print(f"antiparallel NN Mn-Mn pairs: perfect {mn_perfect[0]}, APB {mn_apb[0]}")
print(f"parallel NN Mn-Mn pairs: perfect {mn_perfect[1]}, APB {mn_apb[1]}")
print("OK")
```

Running it gives:

```
lattice constant a = 0.37 nm, tetragonal axis c = 0.35 nm
NN interaction W1 = -100 meV
k_B times 1000 K = 86.2 meV
atoms in test crystal = 6912
atoms in one (100) plane of the crystal = 288
bonds across (100), AA BB AB, before shift = 288 288 576
bonds across (100), AA BB AB, after shift  = 288 288 576
unlike bonds across per atom, before = 2.0
unlike bonds across per atom, after = 2.0
areal density of (100) sites = 14.61 per nm^2
cost of unlike bonds lost = 2.922 eV/nm^2
gain from unlike bonds made = -2.922 eV/nm^2
NN APB energy (1, 0, 0) = 0.000 eV/nm^2, shift in plane
NN APB energy (0, 1, 0) = 0.000 eV/nm^2, shift in plane
NN APB energy (0, 0, 1) = 5.844 eV/nm^2, shift not in plane
NN APB energy (1, 1, 0) = 2.066 eV/nm^2, shift not in plane
NN APB energy (1, 0, 1) = 2.066 eV/nm^2, shift in plane
NN APB energy (1, 1, 1) = 1.687 eV/nm^2, shift in plane
NN APB energy (111) converted = 270 mJ/m^2
planes scanned = 49, with zero energy = 2
unbalanced tetrahedra: (100) APBs 0, (001) APBs 1152
W2, W3, W4 = 5.0, 1.0, 0.5 meV
(100) APB energy from shells 2-4 = 0.088 eV/nm^2
the same converted = 14 mJ/m^2
NN distance in c layer = 0.2616 nm, between layers = 0.2547 nm
assumed decay power of W1 with distance = 6
W_in = -100.0 meV, W_out = -117.6 meV
(100) APB energy from tetragonality = 0.543 eV/nm^2
the same converted = 87 mJ/m^2
ratio of tetragonal (100) to cubic NN (111) energy = 0.32
cubic NN antisite cost in bulk = 0.400 eV, at APB = 0.400 eV
thermal energy at 550 K = 47.4 meV
antisite fraction at 550 K = 2.2e-04
antiparallel NN Mn-Mn pairs: perfect 6912, APB 6912
parallel NN Mn-Mn pairs: perfect 0, APB 0
OK
```
